**Weibull area scaling of capacitor energy density**

The program tests the law uc(N)/uc(1) = N^(−2/b), where uc is the energy density at the characteristic breakdown field, N the area ratio and b the Weibull shape parameter. For b = 10 and N = 10,000 the ratio is 15.85 percent. The program asserts this law by root finding on products of survival probabilities and by a Monte Carlo search for the weakest of 10,000 tiles in each of 4000 devices, which gives 15.81 percent. Quadrature tests the charging work, the mean energy density and the tunnelling exponent. For a 10 nm film with relative permittivity 20, the output shows a fall from 22.14 to 3.51 J/cm³. Further tests cover edge failures, uneven defect density and a voltage-dependent capacitance, which give ratios between about 15 and 18 percent for the chosen parameters. An antiferroelectric model with explicit switching units and a narrow spread of switching fields gives 9.45 percent at the characteristic breakdown fields, because the large device reaches its characteristic breakdown field before it switches.

## Program and output

```python
"""Weakest-link Weibull breakdown of a linear capacitor.

Result under test: if a device consists of N independent equal tiles, each
surviving field E with probability exp(-(E/E0)**b), its characteristic
energy density (at 1-1/e failure) scales as N**(-2/b).
For b = 10 and N = 10000 the ratio is about 0.158.

E0: characteristic field of one tile; b: Weibull shape; N: area ratio;
eps: absolute permittivity; u: energy per volume.
Fields are in MV/cm, polarization in uC/cm2, energy density in J/cm3.
In these units field times polarization is directly an energy density.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq
from scipy.special import gamma
from scipy.stats import norm

# Rough hafnia-like model parameters
b = 10.0
N = 10000
E0 = 5.0
eps_r = 20.0
thickness_nm = 10.0
area_small_um2 = 100.0
eps = const.epsilon_0 * eps_r * 1e10   # (uC/cm2)/(MV/cm)
volts_per_field = thickness_nm * 0.1  # V per MV/cm


def energy(field):
    return 0.5 * eps * field**2


def tile_survival(field):
    return np.exp(-(field / E0)**b)


def characteristic(survival):
    return brentq(lambda x: survival(x) - np.exp(-1), 0.5, 10.0,
                  xtol=1e-12)


# Derived scaling law
E_small = E0
E_large = E0 * N**(-1 / b)
u_small, u_large = energy(E_small), energy(E_large)
ratio = N**(-2 / b)

# Characteristic fields from the product of tile survival probabilities
root_small = characteristic(tile_survival)
root_large = characteristic(lambda x: tile_survival(x)**N)
assert abs(root_large / E_large - 1) < 1e-8
assert abs(energy(root_large) / energy(root_small) - ratio) < 1e-8

# Monte Carlo: actually find the weakest of N tiles in each large device
rng = np.random.default_rng(12345)
devices, batch = 4000, 100
minima = np.concatenate([
    E0 * rng.weibull(b, size=(batch, N)).min(axis=1)
    for _ in range(devices // batch)])
single = E0 * rng.weibull(b, size=200000)
quantile = 1 - np.exp(-1)
mc_ratio = (energy(np.quantile(minima, quantile))
            / energy(np.quantile(single, quantile)))
mc_shape = np.pi / (np.sqrt(6) * np.std(np.log(energy(minima))))
# Sampling errors are about 0.4 percent for the ratio, 1.7 for the shape
assert abs(mc_ratio / ratio - 1) < 0.02
assert abs(mc_shape / (b / 2) - 1) < 0.07

# Charging work, integrated from E dD, including a voltage coefficient
voltage_coefficient = 1000e-6  # 1/V2, rough


def charging_work(field, coefficient):
    return quad(lambda x: x * eps
                * (1 + coefficient * (volts_per_field * x)**2),
                0, field)[0]


for field in (E_small, E_large):
    assert abs(charging_work(field, 0) / energy(field) - 1) < 1e-9
    correction = 1 + voltage_coefficient * (volts_per_field * field)**2 / 2
    assert abs(charging_work(field, voltage_coefficient)
               / (energy(field) * correction) - 1) < 1e-9
nonlinear_ratio = (charging_work(E_large, voltage_coefficient)
                   / charging_work(E_small, voltage_coefficient))

# Mean energy density from integrated survival probability
mean_small = quad(lambda x: eps * x * tile_survival(x), 0, 10,
                  points=[4, 5, 6], limit=200)[0]
mean_large = quad(lambda x: eps * x * tile_survival(x)**N, 0, 10,
                  points=[1.5, 2, 2.5, 3], limit=200)[0]
mean_factor = gamma(1 + 2 / b)
assert abs(mean_small / (u_small * mean_factor) - 1) < 1e-7
assert abs(mean_large / (u_large * mean_factor) - 1) < 1e-7

# Energy density at one percent failure
one_percent_factor = (-np.log(0.99))**(2 / b)
low_small = brentq(lambda x: tile_survival(x) - 0.99, 0.5, 10)
low_large = brentq(lambda x: tile_survival(x)**N - 0.99, 0.5, 10)
assert abs(energy(low_small) / (u_small * one_percent_factor) - 1) < 1e-7
assert abs(energy(low_large) / (u_large * one_percent_factor) - 1) < 1e-7

# Total stored energy
volume_small_cm3 = area_small_um2 * 1e-8 * thickness_nm * 1e-7
total_small = u_small * volume_small_cm3
total_large = u_large * volume_small_cm3 * N
assert abs(total_large / total_small / N**(1 - 2 / b) - 1) < 1e-10

# Edge failures: half of the small device's hazard is at its perimeter
edge_share = 0.5
edge_multiplier = (1 - edge_share) * N + edge_share * np.sqrt(N)
edge_field = characteristic(
    lambda x: tile_survival(x)**((1 - edge_share) * N)
    * tile_survival(x)**(edge_share * np.sqrt(N)))
edge_ratio = energy(edge_field) / u_small
assert abs(edge_ratio / edge_multiplier**(-2 / b) - 1) < 1e-7

# Defect density with mean one and a gamma distribution
cluster = 2.0


def clustered_survival(field, tiles):
    load = tiles * (field / E0)**b
    return quad(lambda z: cluster**cluster * z**(cluster - 1)
                * np.exp(-(cluster + load) * z) / gamma(cluster),
                0, np.inf, epsabs=1e-12, epsrel=1e-11, limit=200)[0]


def clustered_root(survival, guess):
    return brentq(lambda x: survival(x) - np.exp(-1),
                  0.7 * guess, 1.3 * guess, xtol=1e-10)


cl_small = clustered_root(lambda x: clustered_survival(x, 1), E_small)
cl_shared = clustered_root(lambda x: clustered_survival(x, N), E_large)
cl_local = clustered_root(lambda x: clustered_survival(x, 1)**N, E_large)
shared_ratio = energy(cl_shared) / energy(cl_small)
local_ratio = energy(cl_local) / energy(cl_small)
cluster_load = cluster * (np.exp(1 / cluster) - 1)
assert abs(shared_ratio / ratio - 1) < 1e-6
# Neglected second-order tile hazard is of relative order 1/N
assert abs(local_ratio / (N * cluster_load)**(-2 / b) - 1) < 1e-4

# Zero-temperature Fowler-Nordheim tunnelling without image forces;
# currents depend strongly on the rough barrier and effective mass
barrier_eV, mass_ratio = 2.0, 0.2
q, m = const.e, mass_ratio * const.m_e
phi = barrier_eV * q


def tunnelling(field):
    F = field * 1e8
    exponent = 4 * np.sqrt(2 * m) * phi**1.5 / (3 * const.hbar * q * F)
    exit_nm = min(thickness_nm, barrier_eV / F * 1e9)
    integral = quad(lambda x: 2 * np.sqrt(
        2 * m * max(phi - q * F * x * 1e-9, 0)) / const.hbar * 1e-9,
        0, exit_nm)[0]
    assert abs(integral / exponent - 1) < 1e-3
    prefactor = (q**3 * F**2 / (8 * np.pi * const.h * phi)
                 * const.m_e / m)
    current = prefactor * np.exp(-exponent)  # A/m2
    decay_time = const.epsilon_0 * eps_r * F / current
    return current * 1e-4, decay_time


J_small, time_small = tunnelling(E_small)
J_large, time_large = tunnelling(E_large)

# Antiferroelectric comparison: rough zirconia-like switching values
E_forward, E_back, P_switch, spread = 2.5, 1.0, 15.0, 0.1
offsets = spread * norm.ppf((np.arange(2001) + 0.5) / 2001)


def recovered_energy(maximum):
    fields = np.linspace(maximum, 0, 3001)
    switched = E_forward + offsets < maximum
    still_on = (E_back + offsets)[None, :] < fields[:, None]
    D = eps * fields + P_switch * np.mean(still_on & switched, axis=1)
    middle = (fields[1:] + fields[:-1]) / 2
    return -np.sum(middle * np.diff(D))


afe_small = recovered_energy(E_small)
afe_large = recovered_energy(E_large)
assert abs(afe_small - (u_small + P_switch * E_back)) < 0.01
assert abs(afe_large - u_large) < 0.01
afe_ratio = afe_large / afe_small

print(f"Weibull shape b: {b:.0f} (dimensionless)")
print(f"Area ratio N: {N} (dimensionless)")
print(f"Relative permittivity: {eps_r:.0f} (dimensionless)")
print(f"Film thickness: {thickness_nm:.0f} nm")
print(f"Small area: {area_small_um2:.0f} um2")
print(f"Large area: {area_small_um2*N*1e-6:.0f} mm2")
print(f"Small-device characteristic field: {E_small:.3f} MV/cm")
print(f"Large-device characteristic field: {E_large:.3f} MV/cm")
print(f"Field ratio: {E_large/E_small:.4f} (dimensionless)")
print(f"Small-device energy density: {u_small:.2f} J/cm3")
print(f"Large-device energy density: {u_large:.2f} J/cm3")
print(f"Energy-density ratio: {100*ratio:.2f} percent")
print(f"Monte Carlo devices: {devices} (count)")
print(f"Monte Carlo energy ratio: {100*mc_ratio:.2f} percent")
print(f"Monte Carlo energy shape: {mc_shape:.2f} (dimensionless)")
print(f"Mean/characteristic energy: {mean_factor:.4f} (dimensionless)")
print(f"Small mean energy density: {mean_small:.2f} J/cm3")
print(f"Large mean energy density: {mean_large:.2f} J/cm3")
print(f"1% failure/characteristic energy: {one_percent_factor:.4f}")
print(f"Small 1% failure energy density: {energy(low_small):.2f} J/cm3")
print(f"Large 1% failure energy density: {energy(low_large):.2f} J/cm3")
print(f"Small total energy: {total_small*1e12:.2f} pJ")
print(f"Large total energy: {total_large*1e9:.2f} nJ")
print(f"Total-energy ratio: {total_large/total_small:.0f}")
for shape in (8, 12):
    print(f"Energy ratio for b={shape}: {100*N**(-2/shape):.2f} percent")
print(f"Edge share of small hazard: {100*edge_share:.0f} percent")
print(f"Energy ratio with edges: {100*edge_ratio:.2f} percent")
print(f"Gamma clustering parameter: {cluster:.0f} (dimensionless)")
print(f"Ratio, shared defect density: {100*shared_ratio:.2f} percent")
print(f"Ratio, local defect density: {100*local_ratio:.2f} percent")
print(f"Voltage coefficient: {voltage_coefficient*1e6:.0f} ppm/V2")
print(f"Ratio with voltage coefficient: {100*nonlinear_ratio:.2f} percent")
print(f"Tunnel barrier: {barrier_eV:.1f} eV")
print(f"Tunnel mass: {mass_ratio:.1f} electron masses")
print(f"Small-device zero-temperature tunnel current: {J_small:.2e} A/cm2")
print(f"Large-device zero-temperature tunnel current: {J_large:.2e} A/cm2")
print(f"Small-device zero-temperature initial decay time: {time_small:.2e} s")
print(f"Large-device zero-temperature initial decay time: {time_large:.2e} s")
print(f"AFE forward switching field: {E_forward:.1f} MV/cm")
print(f"AFE back-switching field: {E_back:.1f} MV/cm")
print(f"AFE switched polarization: {P_switch:.0f} uC/cm2")
print(f"AFE threshold spread: {spread:.1f} MV/cm")
print(f"Small AFE recovered energy: {afe_small:.2f} J/cm3")
print(f"Large AFE recovered energy: {afe_large:.2f} J/cm3")
print(f"AFE recovered-energy ratio: {100*afe_ratio:.2f} percent")
print("tests ok")
```

Output:

```
Weibull shape b: 10 (dimensionless)
Area ratio N: 10000 (dimensionless)
Relative permittivity: 20 (dimensionless)
Film thickness: 10 nm
Small area: 100 um2
Large area: 1 mm2
Small-device characteristic field: 5.000 MV/cm
Large-device characteristic field: 1.991 MV/cm
Field ratio: 0.3981 (dimensionless)
Small-device energy density: 22.14 J/cm3
Large-device energy density: 3.51 J/cm3
Energy-density ratio: 15.85 percent
Monte Carlo devices: 4000 (count)
Monte Carlo energy ratio: 15.81 percent
Monte Carlo energy shape: 5.01 (dimensionless)
Mean/characteristic energy: 0.9182 (dimensionless)
Small mean energy density: 20.32 J/cm3
Large mean energy density: 3.22 J/cm3
1% failure/characteristic energy: 0.3985
Small 1% failure energy density: 8.82 J/cm3
Large 1% failure energy density: 1.40 J/cm3
Small total energy: 22.14 pJ
Large total energy: 35.08 nJ
Total-energy ratio: 1585
Energy ratio for b=8: 10.00 percent
Energy ratio for b=12: 21.54 percent
Edge share of small hazard: 50 percent
Energy ratio with edges: 18.17 percent
Gamma clustering parameter: 2 (dimensionless)
Ratio, shared defect density: 15.85 percent
Ratio, local defect density: 15.04 percent
Voltage coefficient: 1000 ppm/V2
Ratio with voltage coefficient: 15.68 percent
Tunnel barrier: 2.0 eV
Tunnel mass: 0.2 electron masses
Small-device zero-temperature tunnel current: 3.01e+00 A/cm2
Large-device zero-temperature tunnel current: 2.15e-12 A/cm2
Small-device zero-temperature initial decay time: 2.94e-06 s
Large-device zero-temperature initial decay time: 1.64e+06 s
AFE forward switching field: 2.5 MV/cm
AFE back-switching field: 1.0 MV/cm
AFE switched polarization: 15 uC/cm2
AFE threshold spread: 0.1 MV/cm
Small AFE recovered energy: 37.14 J/cm3
Large AFE recovered energy: 3.51 J/cm3
AFE recovered-energy ratio: 9.45 percent
tests ok
```
